# Hartree-Fock and Lieb-Wu gaps of the half-filled Hubbard chain: verification in Python

```python
"""Half-filled Hubbard chain: antiferromagnetic Hartree-Fock (HF) gap
against the exact Lieb-Wu gap. Result under test (t = hopping, U = repulsion):
  HF:    gap = 2*Delta, 1 = (U/2) <1/sqrt(4 t^2 cos^2 k + Delta^2)>_k
  exact: gap = (16 t^2/U) int_1^inf sqrt(y^2-1)/sinh(2 pi t y/U) dy
Weak U: same exponent exp(-2 pi t/U), ratio HF/exact -> 2 pi sqrt(t/U).
Strong U: HF minus exact -> 4 t. All energies are in units of t (t = 1).
"""
from itertools import combinations
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe, j1, zeta


def inverse_band_average(delta):
    """Brillouin-zone average of 1/E_k; q is measured from the gap edge."""
    value = quad(lambda q: 1 / np.sqrt(4 * np.sin(q)**2 + delta**2),
                 0, np.pi / 2, epsabs=1e-11, epsrel=1e-11, limit=400)[0]
    return 2 * value / np.pi


def hf_delta(U):
    def condition(log_delta):
        return U / 2 * inverse_band_average(np.exp(log_delta)) - 1
    return np.exp(brentq(condition, -2 * np.pi / U, np.log(U), xtol=1e-13))


def hf_energy(delta, U):
    """HF energy function per site without the constant U/4.
    It is the energy of the determinant only at self-consistency
    and at zero delta; elsewhere it lies above that energy."""
    root = np.sqrt(4 + delta**2)
    return delta**2 / U - 2 / np.pi * root * ellipe(4 / root**2)


def exact_gap(U):
    """Hyperbolic form of the Lieb-Wu gap, with y = cosh(x)."""
    a = 2 * np.pi / U
    top = np.arccosh(1 + 45 / a)
    value = quad(lambda x: np.sinh(x)**2 / np.sinh(a * np.cosh(x)),
                 0, top, epsabs=0, epsrel=1e-11, limit=400)[0]
    return 16 / U * value


def charge_hole_energy(k, U):
    """Energy change on removing the charge rapidity k."""
    u = U / 4
    value = quad(lambda w: j1(w) * np.cos(w * np.sin(k))
                 / (w * (1 + np.exp(2 * u * w))),
                 0, 20 / u, epsabs=1e-12, epsrel=1e-11, limit=500)[0]
    return 2 * np.cos(k) + 4 * value


def spin_hole_energy(position, U):
    u = U / 4
    value = quad(lambda w: j1(w) * np.cos(w * position)
                 / (w * np.cosh(u * w)),
                 0, 40 / u, epsabs=1e-11, epsrel=1e-10, limit=500)[0]
    return 2 * value


def hopping_matrix(sites, particles):
    """Many-body hopping of one spin species on a ring."""
    states = [sum(1 << i for i in c)
              for c in combinations(range(sites), particles)]
    index = {s: n for n, s in enumerate(states)}
    matrix = np.zeros((len(states), len(states)))
    for s in states:
        for i in range(sites):
            j = (i + 1) % sites
            for a, b in ((i, j), (j, i)):
                if (s >> b) & 1 and not (s >> a) & 1:
                    low, high = min(a, b), max(a, b)
                    between = sum((s >> x) & 1 for x in range(low + 1, high))
                    new = s ^ (1 << a) ^ (1 << b)
                    matrix[index[new], index[s]] -= (-1)**between
    return matrix, states


def diagonalized_energy(sites, up, down, U):
    hop_up, states_up = hopping_matrix(sites, up)
    hop_down, states_down = hopping_matrix(sites, down)
    double = [bin(a & b).count("1") for a in states_up for b in states_down]
    H = (np.kron(hop_up, np.eye(len(states_down)))
         + np.kron(np.eye(len(states_up)), hop_down)
         + U * np.diag(np.array(double, float)))
    return np.linalg.eigvalsh(H)[0]


def bethe_energy(sites, U, remove_electron):
    """Solve the finite-ring Lieb-Wu equations; sites = 4n + 2."""
    u = U / 4
    N = sites - int(remove_electron)
    I = np.arange(N) - (N - 1) / 2
    J = np.arange(sites // 2) - (sites // 2 - 1) / 2
    if remove_electron:
        J = J[:-1]
    k = 2 * np.pi * I / sites
    lam = 2 * u / np.pi * np.arcsinh(np.tan(2 * np.pi * J / sites))

    def residual(z):
        s, v = np.sin(z[:N]), z[N:]
        phase = 2 * np.arctan((s[:, None] - v[None, :]) / u)
        spin = 2 * np.arctan((v[:, None] - v[None, :]) / (2 * u))
        first = sites * z[:N] - 2 * np.pi * I + phase.sum(axis=1)
        second = -phase.sum(axis=0) - 2 * np.pi * J - spin.sum(axis=1)
        return np.concatenate([first, second])

    z = np.concatenate([k, lam])
    r = residual(z)
    for _ in range(60):
        if np.max(abs(r)) < 1e-9:
            break
        s, c, v = np.sin(z[:N]), np.cos(z[:N]), z[N:]
        A = 2 * u / (u**2 + (s[:, None] - v[None, :])**2)
        B = 4 * u / (4 * u**2 + (v[:, None] - v[None, :])**2)
        jacobian = np.block([
            [np.diag(sites + c * A.sum(axis=1)), -A],
            [-A.T * c[None, :], np.diag(A.sum(axis=0) - B.sum(axis=1)) + B]])
        direction = np.linalg.solve(jacobian, -r)
        step = 1.0
        while step > 1e-5:
            trial = residual(z + step * direction)
            if np.linalg.norm(trial) < np.linalg.norm(r):
                break
            step /= 2
        z = z + step * direction
        r = residual(z)
    assert np.max(abs(r)) < 1e-9
    return -2 * np.cos(z[:N]).sum()


def ring_hf_gap(sites, U):
    """Real-space self-consistent HF, started from a noisy Neel pattern."""
    rng = np.random.default_rng(1)
    hop = -np.roll(np.eye(sites), 1, axis=1)
    hop = hop + hop.T
    pattern = 0.2 * (-1.0)**np.arange(sites)
    density = np.array([0.5 + pattern, 0.5 - pattern])
    density += 0.01 * rng.standard_normal(density.shape)
    for _ in range(400):
        new, levels = [], []
        for spin in (0, 1):
            e, c = np.linalg.eigh(hop + np.diag(U * density[1 - spin]))
            new.append((c[:, :sites // 2]**2).sum(axis=1))
            levels.append(e)
        change = np.max(abs(np.array(new) - density))
        density = 0.5 * density + 0.5 * np.array(new)
        if change < 1e-10:
            break
    assert change < 1e-8
    half = sites // 2
    return min(e[half] for e in levels) - max(e[half - 1] for e in levels)


# Both gaps over the whole range of coupling
couplings = [0.5, 1.0, 2.0, 4.0, 8.0, 16.0, 32.0]
delta = {U: hf_delta(U) for U in couplings}
hf = {U: 2 * delta[U] for U in couplings}
exact = {U: exact_gap(U) for U in couplings}
print("All energies in units of the hopping t")
for U in couplings:
    d = delta[U]
    closed = U / np.pi * ellipk(4 / (4 + d * d)) / np.sqrt(4 + d * d)
    assert abs(closed - 1) < 1e-6
    bessel_form = U + 2 * charge_hole_energy(np.pi, U)
    assert abs(bessel_form - exact[U]) < 1e-8
    assert hf[U] > exact[U]
    if U >= 1:
        lowest = hf_energy(d, U)
        assert all(lowest < hf_energy(x * d, U) for x in (0, 0.9, 1.1))
    print(f"U={U:g} t: HF gap={hf[U]:.6g} t, exact gap={exact[U]:.6g} t")
    print(f"   HF/exact={hf[U]/exact[U]:.5f}, "
          f"HF-exact={hf[U]-exact[U]:.6g} t, moment m={2*d/U:.5g}")

# Weak coupling
print("Weak-coupling leading forms")
for U in (0.5, 1.0, 2.0):
    hf_weak = 16 * np.exp(-2 * np.pi / U)
    exact_weak = 8 / np.pi * np.sqrt(U) * np.exp(-2 * np.pi / U)
    print(f"U={U:g} t: HF={hf_weak:.6g} t, exact={exact_weak:.6g} t, "
          f"ratio={hf_weak/exact_weak:.5f}")
    if U == 0.5:
        assert abs(hf[U] / hf_weak - 1) < 1e-6
        correction = exact[U] / exact_weak - 1
        predicted = 3 * U / (16 * np.pi)
        assert abs(correction / predicted - 1) < 0.05
        print(f"   exact/leading-1={correction:.5f}, "
              f"3U/(16 pi t)={predicted:.5f}")

# Strong coupling
print("Strong-coupling series through t^4/U^3")
for U in (8.0, 16.0, 32.0):
    hf_strong = U - 4 / U + 4 / U**3
    exact_strong = U - 4 + 8 * np.log(2) / U - 6 * zeta(3) / U**3
    print(f"U={U:g} t: HF={hf_strong:.6f} t, exact={exact_strong:.6f} t")
    if U == 32:
        assert abs(hf[U] - hf_strong) < 1e-5
        assert abs(exact[U] - exact_strong) < 1e-5

# Independent checks at intermediate coupling
U = 4.0
ring_gap = ring_hf_gap(80, U)
assert abs(ring_gap - hf[U]) < 1e-6
print(f"HF gap, 80-site real-space ring, U=4 t: {ring_gap:.6f} t")

full = diagonalized_energy(6, 3, 3, U)
less = diagonalized_energy(6, 3, 2, U)
more = diagonalized_energy(6, 4, 3, U)
bethe_full = bethe_energy(6, U, False)
bethe_less = bethe_energy(6, U, True)
assert abs(full - bethe_full) < 1e-7
assert abs(less - bethe_less) < 1e-7
assert abs(more - less - U) < 1e-8
print(f"6 sites, 6 electrons, U=4 t: diagonalized {full:.6f} t, "
      f"Bethe {bethe_full:.6f} t")
print(f"6 sites, 5 electrons, U=4 t: diagonalized {less:.6f} t, "
      f"Bethe {bethe_less:.6f} t")
print(f"6 sites, 7 electrons, U=4 t: diagonalized {more:.6f} t")

ring = {}
for sites in (102, 202):
    ring[sites] = U + 2 * (bethe_energy(sites, U, True)
                           - bethe_energy(sites, U, False))
    print(f"Bethe gap, {sites} sites, U=4 t: {ring[sites]:.6f} t")
limit = (202 * ring[202] - 102 * ring[102]) / 100
# finite-size terms beyond 1/sites limit a straight-line extrapolation
assert abs(limit - exact[U]) < 5e-3
print(f"Bethe gap extrapolated in 1/sites: {limit:.5f} t")

momenta = np.linspace(0, np.pi, 41)
hole = [charge_hole_energy(k, U) for k in momenta]
assert np.argmin(hole) == len(momenta) - 1
spin = [spin_hole_energy(x, U) for x in (0.0, 2.0, 4.0, 8.0)]
assert all(a > b for a, b in zip(spin, spin[1:])) and abs(spin[-1]) < 1e-4
print(f"Charge-hole energy at k=pi, U=4 t: {hole[-1]:.6f} t")
print(f"Spin-hole energy at lambda=0 and 8, U=4 t: "
      f"{spin[0]:.6f} t, {spin[-1]:.2e} t")

# Origin of the strong-coupling offset: motion of one empty site
moving = diagonalized_energy(6, 3, 2, 1000.0)
assert abs(moving + 2) < 0.02
d = delta[32.0]
width = np.sqrt(4 + d * d) - d
assert abs(width / (4 / 32.0) - 1) < 0.02
print(f"Total energy with one hole, 6 sites, U=1000 t: {moving:.5f} t")
print(f"HF band width at U=32 t: {width:.6f} t, 4t^2/U={4/32.0:.6f} t")

print("all tests passed")
```

Printed output:

```
All energies in units of the hopping t
U=0.5 t: HF gap=5.57975e-05 t, exact gap=6.46244e-06 t
   HF/exact=8.63412, HF-exact=4.9335e-05 t, moment m=0.00011159
U=1 t: HF gap=0.0298769 t, exact gap=0.00502673 t
   HF/exact=5.94360, HF-exact=0.0248501 t, moment m=0.029877
U=2 t: HF gap=0.680861 t, exact gap=0.172778 t
   HF/exact=3.94066, HF-exact=0.508083 t, moment m=0.34043
U=4 t: HF gap=3.07586 t, exact gap=1.28673 t
   HF/exact=2.39045, HF-exact=1.78913 t, moment m=0.76896
U=8 t: HF gap=7.50829 t, exact gap=4.67952 t
   HF/exact=1.60450, HF-exact=2.82877 t, moment m=0.93854
U=16 t: HF gap=15.751 t, exact gap=12.3448 t
   HF/exact=1.27592, HF-exact=3.40616 t, moment m=0.98444
U=32 t: HF gap=31.8751 t, exact gap=28.1731 t
   HF/exact=1.13140, HF-exact=3.70206 t, moment m=0.9961
Weak-coupling leading forms
U=0.5 t: HF=5.57975e-05 t, exact=6.27942e-06 t, ratio=8.88577
   exact/leading-1=0.02915, 3U/(16 pi t)=0.02984
U=1 t: HF=0.0298791 t, exact=0.0047554 t, ratio=6.28319
U=2 t: HF=0.691423 t, exact=0.155625 t, ratio=4.44288
Strong-coupling series through t^4/U^3
U=8 t: HF=7.507812 t, exact=4.679061 t
U=16 t: HF=15.750977 t, exact=12.344813 t
U=32 t: HF=31.875122 t, exact=28.173067 t
HF gap, 80-site real-space ring, U=4 t: 3.075855 t
6 sites, 6 electrons, U=4 t: diagonalized -3.668706 t, Bethe -3.668706 t
6 sites, 5 electrons, U=4 t: diagonalized -4.354950 t, Bethe -4.354950 t
6 sites, 7 electrons, U=4 t: diagonalized -0.354950 t
Bethe gap, 102 sites, U=4 t: 1.327457 t
Bethe gap, 202 sites, U=4 t: 1.306608 t
Bethe gap extrapolated in 1/sites: 1.28534 t
Charge-hole energy at k=pi, U=4 t: -1.356636 t
Spin-hole energy at lambda=0 and 8, U=4 t: 1.242281 t, 1.47e-05 t
Total energy with one hole, 6 sites, U=1000 t: -2.00800 t
HF band width at U=32 t: 0.125000 t, 4t^2/U=0.125000 t
all tests passed
```
